\section*{Self-energy versus cumulant periodization for the half-filled Hubbard chain, part 1}

(Sections cited here and not found follow in the second part.)

\section{A metal made out of an insulator}

A cluster method solves the interacting problem on $N_c$ sites and returns matrices in the site indices. A spectrum of the lattice needs a function of the lattice momentum $k$, so some cluster matrix has to be interpolated onto the Brillouin zone. This step is called periodization. If it is applied to the self-energy of a Mott insulator, it can turn the insulator into a metal. For the half-filled Hubbard chain with $t=0.25$ eV and $U=3$ eV the exact one-particle spectrum is empty for $|\omega|<1.057$ eV. A two-site cluster is also gapped, with half gap $1.33$ eV. Yet the lattice Green function built from the periodized self-energy of that cluster has a band that crosses $\omega=0$ at $k=\pi/2a$ with weight $0.20$. At $z=0.05i$ eV and this momentum it gives $\mathrm{Im}\,G=-4.01$ eV$^{-1}$, where an exactly solved eight-site ring gives $-0.0295$ eV$^{-1}$. The same cluster data, periodized through the cumulant, give $-0.0277$ eV$^{-1}$ and a gap.

The two-site cluster can be solved in closed form, and it shows where this band comes from and what the cumulant does differently. The numbers come from the numerical check.

\section{Definitions}

The algebra is in atomic units, $k$ is measured in units of $1/a$, and the temperature is zero. The Hamiltonian, with the chemical potential $U/2$ included, is up to a constant
\begin{equation}
H=\sum_{ij\sigma}T_{ij}\,c^\dagger_{i\sigma}c_{j\sigma}+U\sum_i\left(n_{i\uparrow}-\tfrac12\right)\left(n_{i\downarrow}-\tfrac12\right),
\end{equation}
with $T_{ij}=-t$ on nearest-neighbour bonds, so that $\varepsilon_k=-2t\cos k$ on the infinite chain. The ground state $|0\rangle$ of a cluster with an even number of sites is taken to be a nondegenerate singlet. The Green function for spin up is
\begin{equation}
G_{ij}(z)=\sum_m\frac{\langle0|c_i|m\rangle\langle m|c^\dagger_j|0\rangle}{z-(E_m-E_0)}+\sum_n\frac{\langle0|c^\dagger_j|n\rangle\langle n|c_i|0\rangle}{z-(E_0-E_n)} .
\end{equation}
$H$ is a real matrix, so all amplitudes can be chosen real. Collecting them in a matrix $B$ (sites by poles) and the pole energies in a diagonal matrix $E$ gives $G(z)=B(z-E)^{-1}B^T$, which is symmetric. Completeness of the intermediate states gives $BB^T=\langle\{c_i,c^\dagger_j\}\rangle=1$.

The self-energy and the cumulant are
\begin{equation}
\Sigma=z-T-G^{-1},\qquad M=(z-\Sigma)^{-1}=(G^{-1}+T)^{-1}.
\label{eq:defs}
\end{equation}
The Hartree shift $U/2$ has cancelled against the chemical potential. On the lattice the same definitions read $G(k,z)=1/(z-\varepsilon_k-\Sigma)=1/(1/M-\varepsilon_k)$. For a single site, $T=0$, the poles at $\pm U/2$ have weight $1/2$ each, and with $\Lambda\equiv U^2/4$,
\begin{equation}
G=M=\frac{z}{z^2-\Lambda},\qquad \Sigma=\frac{\Lambda}{z}.
\label{eq:atom}
\end{equation}
The gap is held open by a pole of $\Sigma$, and at that pole $M$ passes smoothly through zero.

Periodization of a cluster matrix $X_c$ is the expectation value in a plane wave restricted to the cluster,
\begin{equation}
X(k)=v_k^\dagger X_c v_k=\frac1{N_c}\sum_{ij}e^{ik(j-i)}X_{c,ij},\qquad v_k(j)=\frac{e^{ikj}}{\sqrt{N_c}} .
\label{eq:per}
\end{equation}
It is a trigonometric polynomial with harmonics $|r|<N_c$, and harmonic $r$ collects $N_c-|r|$ matrix elements divided by $N_c$. It can be accurate only for a quantity that decays over a distance short compared with $N_c$. The two schemes are
\begin{equation}
G_\Sigma=\frac{1}{z-\varepsilon_k-\Sigma(k,z)},\qquad G_M=\frac{M(k,z)}{1-\varepsilon_kM(k,z)} .
\end{equation}
The cluster data below come from isolated open clusters, solved exactly.

\section{The dimer}

For two sites let $c_\pm=(c_0\pm c_1)/\sqrt2$, with one-particle energies $\mp t$. Define $|P\rangle=c^\dagger_{+\uparrow}c^\dagger_{+\downarrow}|\mathrm{vac}\rangle$ and $|N\rangle=c^\dagger_{-\uparrow}c^\dagger_{-\downarrow}|\mathrm{vac}\rangle$. Multiplying out gives $|P\rangle=(|d\rangle+|s\rangle)/\sqrt2$ and $|N\rangle=(|d\rangle-|s\rangle)/\sqrt2$, where $|d\rangle$ is the even combination of the two doubly occupied configurations and $|s\rangle$ is the singlet with one electron per site. Write the interaction as $U\sum n_\uparrow n_\downarrow-(U/2)\hat N$. In this two-dimensional space the first part is $U|d\rangle\langle d|$, whose four matrix elements all equal $U/2$, and the second is $-U$. Hence
\begin{equation}
H=-\frac U2+\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix},\qquad E_0=-\frac U2-\frac c2,\qquad c=\sqrt{16t^2+U^2}.
\end{equation}
The lower eigenvector is $|0\rangle=\cos\theta|P\rangle-\sin\theta|N\rangle$ with $\cos2\theta=4t/c$ and $\sin 2\theta=U/c$. It is the ground state, because the triplets lie at $-U$, the odd doubly occupied state lies at $0$, and $c>U$. One electron has energy $-U/2\mp t$. Three electrons always have one doubly occupied site, so their interaction energy is $U-3U/2=-U/2$, and their kinetic energy is $-t$ if the $+$ orbital is full and $+t$ if the $-$ orbital is full.

In the $+$ channel, $c_{+\uparrow}$ acts only on $|P\rangle$ and leaves an electron in $+$, giving a pole at $E_0-(-U/2-t)=t-c/2$ with weight $\cos^2\theta$. The operator $c^\dagger_{+\uparrow}$ acts only on $|N\rangle$ and gives a pole at $(-U/2+t)-E_0=t+c/2$ with weight $\sin^2\theta$. Over the common denominator,
\begin{align}
G_+&=\frac{\cos^2\theta\,(z-t-c/2)+\sin^2\theta\,(z-t+c/2)}{(z-t)^2-c^2/4}
=\frac{z-t-(c/2)\cos2\theta}{(z-t)^2-4t^2-\Lambda}\nonumber\\
&=\frac{z-3t}{(z+t)(z-3t)-\Lambda},
\end{align}
where $(z-t)^2-4t^2=(z+t)(z-3t)$. So $1/G_+=z+t-\Lambda/(z-3t)$. In the $-$ channel the poles are $-t-c/2$ with weight $\sin^2\theta$ and $-t+c/2$ with weight $\cos^2\theta$, and the same algebra gives $1/G_-=z-t-\Lambda/(z+3t)$. With (\ref{eq:defs}),
\begin{equation}
\Sigma_\pm=\frac{\Lambda}{z\mp3t},\qquad M_\pm=\frac{z\mp3t}{D_\pm},\qquad D_\pm=z^2\mp3tz-\Lambda .
\label{eq:dimer}
\end{equation}
The atomic pole at $0$ has moved to $+3t$ in the bonding channel ($k=0$) and to $-3t$ in the antibonding channel ($k=\pi$). The self-energy pole of a Mott insulator disperses, and the cluster has sampled its position at two momenta. The plane wave overlaps the two channels with weights $w_\pm=|1\pm e^{ik}|^2/4=(1\pm\cos k)/2$, so $X(k)=w_+X_++w_-X_-$.

\section{Averaging the self-energy}

With $w_++w_-=1$ and $w_+-w_-=\cos k$,
\begin{equation}
\Sigma(k,z)=\Lambda\left[\frac{w_+}{z-3t}+\frac{w_-}{z+3t}\right]=\Lambda\,\frac{z+3t\cos k}{z^2-9t^2}.
\end{equation}
One pole moving from $+3t$ to $-3t$ has been replaced by two fixed poles that trade weight. Between them $\Sigma$ has a zero, so nothing keeps the gap open there. The poles of $G_\Sigma$ on the real axis $z=x$ are the roots of
\begin{equation}
P(x)=(x-\varepsilon_k)(x^2-9t^2)-\Lambda(x+3t\cos k),
\label{eq:cubic}
\end{equation}
and since $G_\Sigma=(x^2-9t^2)/P$, their weights are $(x^2-9t^2)/P'(x)$. At the fixed poles $P(-3t)=6t\Lambda w_->0$ and $P(3t)=-6t\Lambda w_+<0$ for $0<k<\pi$. A cubic with positive leading coefficient and these signs has one root below $-3t$, one above $3t$, and one in between. The outer roots are the Hubbard bands. The middle root lies in $|x|<3t=0.75$ eV, inside the true gap.

At $k=\pi/2$, $P=x(x^2-9t^2-\Lambda)$, so the middle root is $x=0$ with weight
\begin{equation}
Z=\frac{-9t^2}{-9t^2-\Lambda}=\frac{1}{1+U^2/36t^2}.
\end{equation}
Keeping terms linear in $x$ and $\cos k$ in (\ref{eq:cubic}) gives $-9t^2x-18t^3\cos k-\Lambda x-3t\Lambda\cos k=0$. Dividing by $9t^2$, with $\Lambda/9t^2=U^2/36t^2$ and $\Lambda/3t=U^2/12t$,
\begin{equation}
x\simeq-Z\left(2t+\frac{U^2}{12t}\right)\cos k .
\end{equation}
For $t=0.25$ eV, $U=3$ eV and $a=4$ \AA\ one has $9t^2=0.5625$ eV$^2$ and $\Lambda=2.25$ eV$^2$, so $Z=1/(1+4)=0.2$, and $\hbar v=0.2\times(0.5+3.0)\times4=2.8$ eV\,\AA, or $v=4.25\times10^5$ m/s. At $k=\pi/3$ the three poles are $-1.6144$, $-0.3547$ and $1.7191$ eV with weights $0.487$, $0.167$ and $0.346$. The middle one satisfies (\ref{eq:cubic}): $(-0.3547+0.25)(0.1258-0.5625)=0.0457$ and $2.25\times(-0.3547+0.375)=0.0457$. Averaged over the zone, the band holds $0.114$ of the unit spectral weight per spin. On the imaginary axis at $k=\pi/2$, $G_\Sigma=-i/\{\omega[1+\Lambda/(\omega^2+9t^2)]\}$, and $\omega=0.05$ eV gives $-i/(0.05\times4.982)=-4.01i$ eV$^{-1}$.

Two limits identify the band. For $U\to0$ the middle root tends to $\varepsilon_k$, since $|\varepsilon_k|\le2t<3t$, and $Z\to1$. It is the free band, continued to any $U$ without ever leaving the Fermi level. For $U\gg t$ the term in $\Lambda$ dominates (\ref{eq:cubic}), so $x\to-3t\cos k$, $P'\to-\Lambda$, and the weight is $36t^2\sin^2k/U^2$. The band follows the zero of the averaged $\Sigma$, and its weight dies only as $U^{-2}$.

The reference gap is the Lieb-Wu result, used here as a known formula,
\begin{equation}
\Delta=\frac{16t^2}{U}\int_1^\infty\frac{\sqrt{y^2-1}}{\sinh(2\pi ty/U)}\,dy ,
\label{eq:lw}
\end{equation}
which gives $\Delta/2=1.057$ eV. The eight-site ring has $1.105$ eV, about $4.5\%$ above it. Both exceed $0.75$ eV by a wide margin.

\section{Any cluster}

The mechanism rests on the pole form of $\Sigma_c$. The rows of $B$ are orthonormal, so $B$ can be completed by a block $B'$ to an orthogonal matrix $O$. Then $G$ is the upper-left block of $O(z-E)^{-1}O^T=(z-h)^{-1}$ with $h=OEO^T$ real symmetric, and block inversion gives
\begin{equation}
G^{-1}=z-h_{11}-h_{12}(z-h_{22})^{-1}h_{12}^T .
\end{equation}
The block $h_{11}=BEB^T$ is the first moment $\langle\{[c_i,H],c^\dagger_j\}\rangle$. From $[c_{i\uparrow},H]=\sum_lT_{il}c_{l\uparrow}+U(n_{i\downarrow}-\frac12)c_{i\uparrow}$ it equals $T_{ij}+\delta_{ij}U(\langle n_{i\downarrow}\rangle-\frac12)$, which is $T_{ij}$ at half filling. With $\Pi_p$ the projector on the eigenvalue $p$ of $h_{22}$,
\begin{equation}
\Sigma_c(z)=\sum_p\frac{R_p}{z-p},\qquad R_p=h_{12}\Pi_ph_{12}^T\ge0 .
\label{eq:poleform}
\end{equation}
Periodization is linear, so $\Sigma(k,z)=\sum_pw_p(k)/(z-p)$ with $w_p=v_k^\dagger R_pv_k\ge0$ and positions $p$ independent of $k$. Let $F(x)=x-\varepsilon_k-\Sigma(k,x)=1/G_\Sigma$. Then
\begin{equation}
F'(x)=1+\sum_p\frac{w_p}{(x-p)^2}>0 .
\end{equation}
If $p<p'$ are adjacent among the poles with $w>0$, then $F\to-\infty$ as $x\to p^+$ and $F\to+\infty$ as $x\to p'^-$. A continuous increasing function with these limits has exactly one zero. Thus $G_\Sigma$ has exactly one pole between each such pair, with weight $1/F'>0$. If $n\ge2$ distinct poles with nonzero weight lie in the gap of the lattice, $n-1$ false states lie there too. A single in-gap pole forces none. For $\Sigma=\Lambda/z$ the roots are $x=(\varepsilon_k\pm\sqrt{\varepsilon_k^2+U^2})/2$, which are the Hubbard bands.

The four-site cluster at the same parameters has in-gap poles at $\pm0.537$ and $\pm0.811$ eV. At $k=\pi/3$ the program finds $F$ increasing on each of the three intervals, with roots at $-0.763$, $-0.349$ and $0.726$ eV and weights $0.022$, $0.091$ and $0.010$.

Particle-hole symmetry puts one of these states at the Fermi level. Let $\eta_i=(-1)^i$ and map $c_{i\sigma}\to\eta_ic^\dagger_{i\sigma}$. A hopping term goes to $T_{ij}\eta_i\eta_jc_ic_j^\dagger=T_{ij}c^\dagger_jc_i$, because $\eta_i\eta_j=-1$ on a bond and the reordering gives a second sign. Each factor $n-\frac12$ changes sign, so the interaction is unchanged. $H$ is invariant, the nondegenerate ground state maps to itself, and $\langle n\rangle=\frac12$ follows. An addition term of $G_{ij}(z)$ with excitation energy $\omega_m$ maps to $\eta_i\eta_j\langle0|c_i^\dagger|m'\rangle\langle m'|c_j|0\rangle/(z-\omega_m)$. The removal term of $G_{ji}(-z)$ for the state $m'$ has the same amplitudes over $-z+\omega_m$. With $\eta$ the diagonal matrix and $G$ symmetric, $G(z)=-\eta\,G(-z)\,\eta$. Since also $T=-\eta T\eta$, the definitions (\ref{eq:defs}) give
\begin{equation}
X(z)=-\eta\,X(-z)\,\eta\qquad\text{for }X=G,\ M,\ \Sigma .
\label{eq:ph}
\end{equation}
Because $\eta v_k=v_{k+\pi}$, this means $X(k,z)=-X(k+\pi,-z)$, and symmetry of the matrix gives $X(k)=X(-k)$. At $k=\pi/2$ the point $k+\pi$ is equivalent to $-\pi/2$, so $X(\pi/2,z)$ is odd in $z$ and vanishes at $z=0$ whenever it is finite there.

The exact $G(\pi/2,z)$ of a gapped chain is finite at $z=0$, so it is zero and the exact $\Sigma(\pi/2,z)$ has a pole there; the program confirms the zero on the eight-site ring. If $M_c(0)$ is finite, which (\ref{eq:bound}) below guarantees when the cluster half gap exceeds the norm of the cluster hopping matrix, then $G_M(\pi/2,0)=0$ as well. If $M_c(0)$ is invertible, $\Sigma_c(0)=-M_c(0)^{-1}$ is also finite, so $\Sigma(\pi/2,0)=0$, $F(0)=0$, and $G_\Sigma$ has a pole exactly where the true function has a zero. Its weight obeys $1/Z=1+\sum_pw_p/p^2$. The values are $Z=0.200$, $0.129$ and $0.091$ for $N_c=2$, $4$ and $6$. The innermost pole moves inward from $0.75$ to $0.537$ eV between $N_c=2$ and $4$, which raises the sum; that $Z$ tends to zero as $N_c\to\infty$ is a conjecture consistent with these three values. For odd $N_c$, with (\ref{eq:ph}) holding after an average over the spin doublet, $M_c(0)$ connects only sublattices of unequal size and is singular. Then $\Sigma_c$ has a pole at $0$ and the Fermi-point argument does not apply, although interlacing still does. On a bipartite square lattice the same relation reverses the sign of $F(\mathbf k,0)$ under $\mathbf k\to\mathbf k+(\pi,\pi)$, so a finite $\Sigma_c(0)$ forces a whole line of zeros of $F$. Interlacing uses only (\ref{eq:poleform}) inside the gap, so it holds for any causal cluster self-energy with isolated in-gap poles, including a gapped solution of cellular DMFT. The Fermi point needs in addition (\ref{eq:ph}) and a finite $\Sigma_c(0)$. The last condition can fail for even $N_c$: on a symmetric $2\times2$ plaquette $\eta$ maps the channel $(\pi,0)$ to the equivalent channel $(0,\pi)$, so $M$ is odd in $z$ in that channel, a finite $M_c(0)$ is singular, and $\Sigma_c$ has a pole at $0$.

\section{Averaging the cumulant}

For the dimer, $M(k,x)=\mathcal N/(D_+D_-)$ with $\mathcal N=w_+(x-3t)D_-+w_-(x+3t)D_+$. Multiplying out,
\begin{equation}
(x\mp3t)(x^2\pm3tx-\Lambda)=x^3-(\Lambda+9t^2)x\pm3t\Lambda ,
\end{equation}
and $D_+D_-=(x^2-\Lambda)^2-9t^2x^2$, so
\begin{align}
\mathcal N&=x^3-(\Lambda+9t^2)\,x+3t\Lambda\cos k,\\
G_M&=\frac{\mathcal N}{(x^2-\Lambda)^2-9t^2x^2-\varepsilon_k\mathcal N}.
\label{eq:quartic}
\end{align}
The zeros of $\mathcal N$ are the poles of the implied self-energy $z-1/M(k,z)$. For $U\gg t$ the small root is $x\simeq3t\cos k$: a single pole that moves from $+3t$ at $k=0$ through $0$ at $k=\pi/2$ to $-3t$ at $k=\pi$. The false band of $G_\Sigma$ was at $-3t\cos k$ in the same limit. Averaging $\Sigma$ interpolates the residues at fixed positions, while averaging $M\simeq-(z\mp3t)/\Lambda$ interpolates the position itself.

At $x=0$, $M(k,0)=3t\cos k/\Lambda=12t\cos k/U^2$, and
\begin{equation}
\varepsilon_kM(k,0)=-\frac{24t^2\cos^2k}{U^2}\le0 .
\end{equation}
A pole needs $\varepsilon_kM=1$, so there is none at $x=0$ for any $k$ and any $U>0$; by continuity over the closed zone a finite interval around $0$ is empty. At $k=\pi/2$, $G_M=M$, and its poles are the roots of $D_\pm$, namely $\pm(R\pm3t/2)$ with $R=\frac12\sqrt{9t^2+U^2}$, here $\pm1.1712$ and $\pm1.9212$ eV. At $z=i\omega$, $\mathcal N=-i\omega(\omega^2+\Lambda+9t^2)=-0.05i\times2.815$ and $D_+D_-=(\omega^2+\Lambda)^2+9t^2\omega^2=5.075$, which gives $-0.0277i$ eV$^{-1}$, about $6\%$ smaller in magnitude than the ring value.

The lowest addition pole over the zone is $1.131$ eV, $7\%$ above the Lieb-Wu half gap, and it lies at $k\approx0.33\pi$. This position follows from (\ref{eq:dimer}). Just below the pole $x_-=R-3t/2$ of $M_-$, $M(k,x)\simeq w_-\rho/(x-x_-)$ with residue $\rho=(x_-+3t)/D_-'(x_-)=(R+3t/2)/2R$. The condition $\varepsilon_kM=1$ gives, to first order in $\varepsilon_k$,
\begin{equation}
x=x_-+\varepsilon_kw_-\rho=x_--t\rho\cos k\,(1-\cos k),
\end{equation}
which is lowest at $\cos k=\frac12$. With $\rho=1.9212/(1.1712+1.9212)=0.621$ the shift is $0.25\times0.621/4=0.039$ eV and $x=1.132$ eV, against $1.131$ eV from the quartic. The edge is set by the antibonding pole leaking, with weight $w_-$, to momenta where $\varepsilon_k<0$. Its momentum is therefore a property of the interpolation. The Bethe-ansatz solution places the edge at $k=\pi/2$; that is a known result and is not examined by the program.

A protected window exists for any isolated cluster whose half gap exceeds $\|T_c\|+2t$; for the dimer this reads $c/2-t>3t$, or $U>4\sqrt3\,t\approx6.9t$. Let $d$ be the distance from real $x$ to the nearest pole of $G_c$. Since $\|B\|=1$, $\|G_c\|\le1/d$ in the operator norm. From $G^{-1}+T=(1+TG)G^{-1}$ follows $M=G(1+TG)^{-1}$, a form that stays valid where $G$ is singular. For $d>\|T_c\|$ the geometric series converges, and
\begin{equation}
|M(k,x)|\le\|M_c\|\le\frac{1/d}{1-\|T_c\|/d}=\frac1{d-\|T_c\|},
\label{eq:bound}
\end{equation}
the first inequality because $v_k$ is normalized. With $|\varepsilon_k|\le2t$, the condition $\varepsilon_kM=1$ cannot hold if $d>\|T_c\|+2t$. With $d=d_0-|x|$ and $d_0$ the cluster half gap, $G_M$ has no pole for $|x|<d_0-\|T_c\|-2t$. For the dimer this is $1.3311-0.25-0.5=0.581$ eV, and for $N_c=4$ and $6$ it is $0.280$ and $0.181$ eV. These are lower bounds on the edge and they are far from sharp: the computed edges are $1.131$, $1.070$ and $1.041$ eV, or $1.070$, $1.012$ and $0.984$ times the Lieb-Wu value. The six-site edge falls $1.6\%$ below the exact one, so cumulant periodization is not strictly free of states in the gap. The bound allows poles of $M_c$ up to $\|T_c\|$ inside the cluster gap, and in the dimer they are inside ($1.171$ against $1.331$ eV). The six-site edge has the same origin. The lowest positive pole of $M_c$ is at $1.0414$ eV, already inside the Lieb-Wu gap, and the edge state lies just below it, at $k\approx0.21\pi$, with a weight of only about $0.002$. With a bath the bound would contain $T_c$ plus the hybridization matrix in place of $T_c$. No such bound exists for $\Sigma$, since it is unbounded exactly where $G_c$ has a zero eigenvalue.

Averaging the self-energy puts false states between its fixed in-gap poles, whereas averaging the cumulant leaves the middle of the gap empty when the cluster gap is large enough. It remains to find how short-ranged the exact cumulant is, and what averaging it costs.
